# A conservative implicit solver for in-phase step meandering without desorption: a numerical check

```python
"""In-phase step meander without desorption: conservative implicit solver.

Result under test, for the displacement zeta(x,t) in the co-moving frame:
  zeta_t = -d/dx { [alpha*m + beta*d(kappa)/dx] / (1+m^2) },
  m = d(zeta)/dx,  kappa = d/dx [ m/sqrt(1+m^2) ],
  alpha = Omega*F*l^2/2,  beta = Omega*D*c_eq*Gamma*l.
F deposition flux, l step spacing, D adatom diffusivity, c_eq equilibrium
adatom density, Omega atomic area, Gamma = Omega*stiffness/(kT).
Claims: mean(zeta) is conserved; growth rate = alpha*q^2 - beta*q^4.
The solver uses length unit sqrt(beta/alpha), time unit beta/alpha^2.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


# ---------- two-dimensional terrace diffusion problem (l = D = Omega = 1)
def fourier_matrix(n, length):
    """Periodic spectral derivative, n odd."""
    k = np.arange(n)[:, None] - np.arange(n)[None, :]
    safe = np.where(k == 0, 1, k)
    d = 0.5 * (-1.0) ** k / np.sin(np.pi * safe / n)
    d[k == 0] = 0.0
    return d * 2 * np.pi / length


def chebyshev_unit(n):
    """Nodes from 0 to 1 and derivative matrix on them."""
    x = np.cos(np.pi * np.arange(n) / (n - 1))
    w = np.ones(n)
    w[0] = w[-1] = 2.0
    w *= (-1.0) ** np.arange(n)
    dx = x[:, None] - x[None, :] + np.eye(n)
    d = np.outer(w, 1 / w) / dx
    d -= np.diag(d.sum(axis=1))
    return (1 - x) / 2, -2 * d


def terrace_velocity(length, low, top, flux, c_low, c_top, inv_es, ns):
    """Step velocity from the diffusion field between z=low and z=1+top.
    inv_es = 1/(Ehrlich-Schwoebel length); zero for an infinite barrier."""
    nx = len(low)
    dfx = fourier_matrix(nx, length)
    s, dfs = chebyshev_unit(ns)
    ml, mt = dfx @ low, dfx @ top
    width = 1 + top - low
    shear = -(ml[:, None] + s[None, :] * (mt - ml)[:, None]) / width[:, None]
    ds = np.kron(np.eye(nx), dfs)
    dx = np.kron(dfx, np.eye(ns)) + shear.ravel()[:, None] * ds
    dz = np.repeat(1 / width, ns)[:, None] * ds
    a = dx @ dx + dz @ dz
    b = np.full(nx * ns, -float(flux))
    il = np.arange(nx) * ns
    it = il + ns - 1
    g_low = dz[il] - ml[:, None] * dx[il]
    g_top = dz[it] - mt[:, None] * dx[it]
    unit = np.eye(nx * ns)
    attach = np.sqrt(1 + mt**2) * inv_es
    a[il], b[il] = unit[il], c_low
    a[it] = g_top + attach[:, None] * unit[it]
    b[it] = attach * c_top
    c = np.linalg.solve(a, b)
    return g_low @ c - g_top @ c


def linear_rate(q, phase, g):
    """Any-wavelength one-sided growth rate, flux 1, g = c_eq*Gamma."""
    return (q * np.tanh(q) + np.cos(phase) / np.cosh(q) - 1
            - g * q**3 * np.tanh(q))


# small amplitude, wavelength not long: in phase and antiphase
q_test, g_test, amp = 0.7, 0.3, 1e-5
nx = 9
wave = np.cos(2 * np.pi * np.arange(nx) / nx)
terrace_rates = []
for sign, phase in ((1, 0.0), (-1, np.pi)):
    v = terrace_velocity(2 * np.pi / q_test, amp * wave, sign * amp * wave, 1,
                         g_test * q_test**2 * amp * wave, 0 * wave, 0.0, 14)
    got = 2 * np.mean(v * wave) / amp
    want = linear_rate(q_test, phase, g_test)
    assert abs(got - want) < 1e-5
    terrace_rates.append((got, want))
q_small = 0.02
assert abs(linear_rate(q_small, 0, 100.) /
           (q_small**2 / 2 - 100 * q_small**4) - 1) < 2e-3

# finite barrier: alpha reduced by es/(es+l), beta unchanged
es, g_es, amp = 2.0, 0.15 / q_small**2, 1e-3
cs = g_es * q_small**2 * amp * wave
v = terrace_velocity(2 * np.pi / q_small, amp * wave, amp * wave, 1,
                     cs, cs, 1 / es, 10)
es_got = 2 * np.mean(v * wave) / amp / q_small**2
es_want = 0.5 * es / (es + 1) - g_es * q_small**2
assert abs(es_got / es_want - 1) < 1e-2

# finite slope, long wave: both nonlinear terms of the equation
nx = 49
scaled = {"growth": [], "capillary": []}
slope_max = 0.8
for lam in (200.0, 400.0, 800.0):
    dfx = fourier_matrix(nx, lam)
    z = slope_max * lam / (2 * np.pi) * np.sin(2*np.pi*np.arange(nx)/nx)
    m = dfx @ z
    kap = (dfx @ m) / (1 + m**2) ** 1.5
    v = terrace_velocity(lam, z, z, 1, 0 * z, 0 * z, 0.0, 8)
    assert abs(v.mean() - 1) < 1e-7
    f = -dfx @ (0.5 * m / (1 + m**2))
    scaled["growth"].append((v - 1 - f) / abs(f).max())
    v = terrace_velocity(lam, z, z, 0, -kap, 0 * z, 0.0, 8)
    f = -dfx @ ((dfx @ kap) / (1 + m**2))
    scaled["capillary"].append((v - f) / abs(f).max())
long_wave = {}
for name, e in scaled.items():
    sizes = [abs(x).max() for x in e]
    extrapolated = abs(2 * e[2] - e[1]).max()
    assert 1.6 < sizes[1] / sizes[2] < 4.5
    assert extrapolated < 0.01
    long_wave[name] = (sizes[1], sizes[2], extrapolated)


# ---------- conservative finite-volume solver (scaled units)
def fv_rate(z, h):
    m = (np.roll(z, -1) - z) / h
    r = 1 + m * m
    s = m / np.sqrt(r)
    kap = (s - np.roll(s, 1)) / h
    drive = m + (np.roll(kap, -1) - kap) / h
    j = drive / r
    return -(j - np.roll(j, 1)) / h, m, r, drive, kap


def fv_jacobian(m, r, drive, h):
    eye = np.eye(len(m))
    dm = (np.roll(eye, -1, axis=0) - eye) / h
    dk = (r**-1.5)[:, None] * dm
    dk = (dk - np.roll(dk, 1, axis=0)) / h
    dd = dm + (np.roll(dk, -1, axis=0) - dk) / h
    dj = dd / r[:, None] - (2 * m * drive / r**2)[:, None] * dm
    return -(dj - np.roll(dj, 1, axis=0)) / h


def newton_update(base, guess, w, h):
    """One Newton correction for guess - w*rate(guess) = base."""
    f, m, r, drive, _ = fv_rate(guess, h)
    a = np.eye(len(guess)) - w * fv_jacobian(m, r, drive, h)
    return np.linalg.solve(a, base + w * f - guess)


def solve_stage(base, guess, w, h):
    for _ in range(12):
        d = newton_update(base, guess, w, h)
        guess = guess + d
        if abs(d).max() < 1e-9 * abs(guess).max():
            return guess
    raise RuntimeError("Newton iteration did not converge")


GAMMA_RK = 1 - 1 / np.sqrt(2)


def step(z, h, dt):
    assert dt > 1e-4, "time step collapsed"
    w = GAMMA_RK * dt
    try:
        y1 = solve_stage(z, z, w, h)
        base = z + (1 - GAMMA_RK) / GAMMA_RK * (y1 - z)
        return solve_stage(base, y1, w, h)
    except RuntimeError:
        return step(step(z, h, dt / 2), h, dt / 2)


def advance(z, length, dt, steps):
    h = length / len(z)
    for _ in range(steps):
        z = step(z, h, dt)
    return z


def centres(n, length):
    return (np.arange(n) + 0.5) * length / n


# Jacobian, mean after one unconverged Newton update, non-conservative form
box = 12.0
n = 64
h = box / n
x = centres(n, box)
k1 = 2 * np.pi / box
z = 1.2 * np.cos(k1 * x) + 0.4 * np.cos(2 * k1 * x)
f, m, r, drive, _ = fv_rate(z, h)
direction = np.sin(3 * k1 * x + 0.4)
exact_dir = fv_rate(z + 1e-30j * direction, h)[0].imag / 1e-30
jac_dir = fv_jacobian(m, r, drive, h) @ direction
assert abs(exact_dir - jac_dir).max() < 1e-9 * abs(exact_dir).max()
one = z + newton_update(z, z, 0.5, h)
one_mean = abs(one.mean() - z.mean())
one_residual = abs(one - 0.5 * fv_rate(one, h)[0] - z).max()
assert one_mean < 1e-11 and one_residual > 1e-6


def centred(u):
    return (np.roll(u, -1) - np.roll(u, 1)) / (2 * h)


def second(u):
    return (np.roll(u, -1) - 2 * u + np.roll(u, 1)) / h**2


mc, zxx = centred(z), second(z)
rc = 1 + mc**2
kc = zxx / rc**1.5
expanded = -((1 - mc**2) / rc**2 * zxx + second(kc) / rc
             - 2 * mc * zxx * centred(kc) / rc**2)
drift_expanded, drift_fv = abs(expanded.mean()), abs(f.mean())
assert drift_fv < 1e-12 and drift_expanded > 1e-7

# linear growth rates of five modes
length = 8 * np.pi
modes = np.arange(1, 6)
qs = 2 * np.pi * modes / length
theory = qs**2 - qs**4
measured = []
for n in (128, 256):
    x = centres(n, length)
    z0 = 1e-5 * sum(np.cos(q * x + i) for i, q in enumerate(qs))
    z1 = advance(z0, length, 0.02, 100)
    ratio = abs(np.fft.fft(z1)[modes]) / abs(np.fft.fft(z0)[modes])
    measured.append(np.log(ratio) / 2.0)
lin_err = [abs(g - theory).max() for g in measured]
assert 3.4 < lin_err[0] / lin_err[1] < 4.6 and lin_err[1] < 0.01

# nonlinear evolution against a Fourier method with another integrator
ns = 65
dfx = fourier_matrix(ns, box)


def spectral_rate(t, u):
    mm = dfx @ u
    rr = 1 + mm**2
    return -dfx @ ((mm + dfx @ (dfx @ (mm / np.sqrt(rr)))) / rr)


def start(x):
    return 0.2 * np.cos(k1 * x) + 0.05 * np.cos(2 * k1 * x + 0.5)


sol = solve_ivp(spectral_rate, (0, 10), start(np.arange(ns) * box / ns),
                method="Radau", rtol=1e-8, atol=1e-10)
assert sol.success
coef = np.fft.fft(sol.y[:, -1]) / ns
freq = np.fft.fftfreq(ns, 1 / ns)
slope_end = abs(dfx @ sol.y[:, -1]).max()
nl_err, fv_final = [], {}
for n in (32, 64, 128):
    x = centres(n, box)
    fv_final[n] = advance(start(x), box, 0.05, 200)
    ref = (np.exp(1j * k1 * np.outer(x, freq)) @ coef).real
    nl_err.append(abs(fv_final[n] - ref).max())
assert 3.0 < nl_err[1] / nl_err[2] < 5.0 and nl_err[2] < 0.02
x = centres(64, box)
dt_err = [abs(advance(start(x), box, dt, int(round(10 / dt)))
              - fv_final[64]).max() for dt in (0.4, 0.2)]
assert 3.0 < dt_err[0] / dt_err[1] < 5.5

# ---------- example: rough values in the regime of vicinal Cu(001)
temperature = 500.0                    # K
kt = constants.k * temperature / constants.e   # eV
a = 0.2556                             # nm, atomic spacing along the step
rows = 15                              # terrace width in atomic spacings
ml_rate = 0.1                          # ML/s
attempt = 3e12                         # 1/s
e_diff, e_adatom, e_kink = 0.40, 0.60, 0.13    # eV
e_es, e_edge, e_bind = 0.15, 0.90, 3.0         # eV
l = rows * a
diff = a**2 * attempt * np.exp(-e_diff / kt)
cover = np.exp(-e_adatom / kt)


def kink_moments(tilt):
    k = np.arange(-200, 201)
    p = np.exp(-e_kink / kt * abs(k) + tilt * k)
    p /= p.sum()
    mean = (p * k).sum()
    return mean, (p * k**2).sum() - mean**2


stiff0 = 1 / kink_moments(0.0)[1]      # stiffness * a / kT
assert abs(stiff0 / (2 * np.sinh(e_kink / (2 * kt))**2) - 1) < 1e-9
tilt45 = brentq(lambda t: kink_moments(t)[0] - 1, 0, 0.98 * e_kink / kt)
stiff45 = 2**1.5 / kink_moments(tilt45)[1]
cap_length = stiff0 * a
alpha = ml_rate * l**2 / 2
beta = diff * cover * cap_length * l
x_unit, t_unit = np.sqrt(beta / alpha), beta / alpha**2
lam_max = 2 * np.pi * np.sqrt(2 * beta / alpha)
sigma_max = alpha**2 / (4 * beta)

length = 2 * np.pi * np.sqrt(2)
history = {}
for n in (64, 128):
    x = centres(n, length)
    z = a / x_unit * (np.cos(x / np.sqrt(2)) + 0.2 * np.cos(np.sqrt(2) * x))
    mean0, mode0 = z.mean(), abs(np.fft.fft(z)[1])
    rows_out = []
    for t in range(0, 33, 4):
        if t:
            z = advance(z, length, 0.1, 40)
        if t == 4:
            rate_example = np.log(abs(np.fft.fft(z)[1]) / mode0) / 4 / t_unit
        _, m, _, _, kap = fv_rate(z, length / n)
        rows_out.append((t * t_unit, np.ptp(z) / 2 * x_unit, abs(m).max(),
                         abs(z.mean() - mean0) * x_unit,
                         abs(kap).max() / x_unit))
    history[n] = np.array(rows_out)
hist = history[128]
mesh_shift = abs(history[64][-1, 1] / hist[-1, 1] - 1)
assert mesh_shift < 0.05
assert hist[:, 3].max() < 1e-12 * x_unit
assert abs(rate_example / sigma_max - 1) < 5e-3

# sizes of neglected effects
es_len = a * (np.exp(e_es / kt) - 1)
es_factor = es_len / (es_len + l)
edge_ratio = a / l * np.exp((e_diff + e_adatom - e_edge) / kt)
lam_corr = lam_max * np.sqrt((1 + edge_ratio) / es_factor)
sig_corr = sigma_max * es_factor**2 / (1 + edge_ratio)
ql = 2 * np.pi * l / lam_max
exact_rate = ml_rate * linear_rate(ql, 0.0, beta / (l**4 * ml_rate))
nucleation = a * (diff / a**2 / ml_rate) ** (1 / 6)
desorb = a * np.exp((e_bind - e_diff) / (2 * kt))

print("TERRACE PROBLEM (l = D = Omega = F = 1)")
for name, (got, want) in zip(("in phase", "antiphase"), terrace_rates):
    print(f"rate ql=0.7 {name}: solver {got:.6f} formula {want:.6f}")
print(f"finite barrier rate/q^2: {es_got:.5f} formula {es_want:.5f}")
for name, e in long_wave.items():
    print(f"{name} term rel. error, lambda/l=400, 800, extrapolated: "
          f"{e[0]:.4f} {e[1]:.4f} {e[2]:.5f}")
print("ALGORITHM (scaled units)")
print(f"one Newton update: mean change {one_mean:.1e}, "
      f"residual {one_residual:.1e}")
print(f"mean drift rate: finite volume {drift_fv:.1e}, "
      f"expanded form {drift_expanded:.1e}")
print("q, rate N=128, rate N=256, q^2-q^4")
for q, g1, g2, g3 in zip(qs, measured[0], measured[1], theory):
    print(f"  {q:.2f} {g1:.5f} {g2:.5f} {g3:.5f}")
print(f"largest rate error ratio on halving h: {lin_err[0]/lin_err[1]:.2f}")
print("nonlinear error N=32,64,128:", *[f"{e:.2e}" for e in nl_err])
print(f"largest slope in that run: {slope_end:.3f}")
print(f"time error dt=0.4, 0.2: {dt_err[0]:.2e} {dt_err[1]:.2e}")
print("EXAMPLE, rough Cu(001)-like values")
print(f"T = {temperature:.0f} K, kT = {kt:.5f} eV, F = {ml_rate} ML/s")
print(f"a = {a} nm, l = {l:.3f} nm, attempt rate = {attempt:.0e} 1/s")
print(f"E diffusion, adatom, kink = {e_diff}, {e_adatom}, {e_kink} eV")
print(f"E barrier, edge, binding = {e_es}, {e_edge}, {e_bind} eV")
print(f"D = {diff:.3e} nm^2/s, equilibrium coverage = {cover:.3e}")
print(f"Gamma = {cap_length:.3f} nm, V0 = {ml_rate*l:.4f} nm/s")
print(f"alpha = {alpha:.4f} nm^2/s, beta = {beta:.2f} nm^4/s")
print(f"length unit = {x_unit:.3f} nm, time unit = {t_unit:.2f} s")
print(f"fastest wavelength = {lam_max:.2f} nm")
print(f"max rate = {sigma_max:.4e} 1/s, solver {rate_example:.4e} 1/s")
print(f"e-folding time = {1/sigma_max:.1f} s, film {ml_rate/sigma_max:.1f} ML")
print("time s, half height nm, max slope, mean drift nm")
for row in hist:
    print(f"  {row[0]:.0f} {row[1]:.3f} {row[2]:.3f} {row[3]:.1e}")
growth2 = np.diff(hist[:, 1]**2) / np.diff(hist[:, 0]) / alpha
print("d(half height^2)/dt/alpha, last 3:", *[f"{g:.3f}" for g in growth2[-3:]])
print(f"final height shift, N=64 to 128: {100*mesh_shift:.3f} %")
print("NEGLECTED EFFECTS")
print(f"barrier length = {es_len:.2f} nm, alpha factor = {es_factor:.3f}")
print(f"edge diffusion / terrace part of beta = {edge_ratio:.3f}")
print(f"with both: wavelength {lam_corr:.1f} nm, rate {sig_corr:.2e} 1/s")
print(f"ql = {ql:.4f}, any-wavelength rate = {exact_rate:.4e} 1/s")
print(f"nucleation length if dimers never break up = {nucleation:.2f} nm")
print(f"desorption length = {desorb:.1e} nm")
print(f"Gamma*max curvature, final = {cap_length*hist[-1, 4]:.3f}")
print(f"stiffness a/kT: straight {stiff0:.3f}, at 45 deg {stiff45:.3f}")
print("OK")
```

It prints:

```
TERRACE PROBLEM (l = D = Omega = F = 1)
rate ql=0.7 in phase: solver 0.157573 formula 0.157573
rate ql=0.7 antiphase: solver -1.435837 formula -1.435837
finite barrier rate/q^2: 0.18333 formula 0.18333
growth term rel. error, lambda/l=400, 800, extrapolated: 0.0128 0.0063 0.00018
capillary term rel. error, lambda/l=400, 800, extrapolated: 0.0077 0.0035 0.00075
ALGORITHM (scaled units)
one Newton update: mean change 6.4e-17, residual 7.4e-02
mean drift rate: finite volume 3.5e-18, expanded form 9.5e-05
q, rate N=128, rate N=256, q^2-q^4
  0.25 0.05858 0.05859 0.05859
  0.50 0.18740 0.18748 0.18750
  0.75 0.24622 0.24613 0.24609
  1.00 0.00320 0.00080 0.00000
  1.25 -0.86234 -0.87476 -0.87891
largest rate error ratio on halving h: 3.99
nonlinear error N=32,64,128: 6.10e-03 1.49e-03 3.68e-04
largest slope in that run: 0.698
time error dt=0.4, 0.2: 3.04e-04 7.27e-05
EXAMPLE, rough Cu(001)-like values
T = 500 K, kT = 0.04309 eV, F = 0.1 ML/s
a = 0.2556 nm, l = 3.834 nm, attempt rate = 3e+12 1/s
E diffusion, adatom, kink = 0.4, 0.6, 0.13 eV
E barrier, edge, binding = 0.15, 0.9, 3.0 eV
D = 1.821e+07 nm^2/s, equilibrium coverage = 8.959e-07
Gamma = 2.362 nm, V0 = 0.3834 nm/s
alpha = 0.7350 nm^2/s, beta = 147.78 nm^4/s
length unit = 14.180 nm, time unit = 273.58 s
fastest wavelength = 126.00 nm
max rate = 9.1382e-04 1/s, solver 9.1367e-04 1/s
e-folding time = 1094.3 s, film 109.4 ML
time s, half height nm, max slope, mean drift nm
  0 0.256 0.015 0.0e+00
  1094 0.694 0.035 2.5e-17
  2189 1.884 0.094 3.1e-17
  3283 5.059 0.255 9.8e-17
  4377 12.682 0.671 1.7e-16
  5472 25.168 1.492 2.7e-15
  6566 38.030 2.360 5.2e-15
  7660 49.497 2.989 2.0e-15
  8754 59.733 3.533 1.8e-15
d(half height^2)/dt/alpha, last 3: 1.011 1.248 1.390
final height shift, N=64 to 128: 0.010 %
NEGLECTED EFFECTS
barrier length = 8.05 nm, alpha factor = 0.677
edge diffusion / terrace part of beta = 0.679
with both: wavelength 198.4 nm, rate 2.50e-04 1/s
ql = 0.1912, any-wavelength rate = 9.0833e-04 1/s
nucleation length if dimers never break up = 9.59 nm
desorption length = 3.2e+12 nm
Gamma*max curvature, final = 0.158
stiffness a/kT: straight 9.241, at 45 deg 1.401
OK
```
